**Diffusion-limited capture and iron–boron pairing in silicon**

The program tests the rate constant $k=4\pi DR$, where $R$ is the reaction separation and $D=D_A+D_B$ is the sum of the partners' diffusivities. It asserts the change to relative coordinates in three dimensions and compares the survival of two explicit walkers on a line with the formula containing $D_A+D_B$. Finite-volume solutions of the radial diffusion equation are compared with the steady rate, the steady profile and the transient. Further assertions cover the first density correction in a trap cell, a finite surface reaction rate $k_a$, and Coulomb attraction of length $r_c$. The example uses rough typical parameters for positive iron and negative boron at 300 K. The output gives a capture radius of 4.76 nm, a rate constant of $4.9\times10^{-20}$ cm³/s and a pairing time of 5.7 h at a boron density of $10^{15}$ cm⁻³. It also sizes screening for an isolated pair, neutral iron, pair break-up, electric field and operation at 85 °C. The printed transient and trap-density corrections are for a neutral absorbing sphere with the same capture radius. They don't carry over to the ions: both nearly vanish for Coulomb capture when holes balance the boron charge.

## Numerical verification

```python
"""Diffusion-limited capture: k = 4*pi*D*R, with D = D_A + D_B.

R is the separation at which A and B react, D_A and D_B their diffusivities,
and k the rate constant in (loss per volume) = k*n_A*n_B.
Also tested: the transient, finite trap density, finite surface reaction, and
Coulomb attraction, which replaces R by r_c/(1-exp(-r_c/R)).
Dimensionless tests use D=1. The example is Fe(+) with B(-) in silicon;
its material parameters are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import expm_multiply
from scipy.special import erf

PI = np.pi


def scaled_potential(r, coulomb_length, screening_length):
    return -coulomb_length / r * np.exp(-r / screening_length)


def steady_capture(radius, coulomb_length=0.0, screening_length=np.inf,
                   surface_rate=1e12):
    """Solve zero divergence of flux for w=exp(U/kT)*g, with w=1 far away."""
    r = np.geomspace(radius, 1e5 * radius, 5001)
    face = (r[1:] + r[:-1]) / 2
    u = scaled_potential(face, coulomb_length, screening_length)
    link = 4 * PI * face**2 * np.exp(-u) / np.diff(r)
    u_contact = scaled_potential(radius, coulomb_length, screening_length)
    diagonal = link.copy()
    diagonal[1:] += link[:-1]
    diagonal[0] += surface_rate * np.exp(-u_contact)
    bands = np.zeros((3, len(link)))
    bands[0, 1:] = -link[:-1]
    bands[1] = diagonal
    bands[2, :-1] = -link[:-1]
    source = np.zeros(len(link))
    source[-1] = link[-1]
    w = solve_banded((1, 1), bands, source)
    return link[0] * (w[1] - w[0]), r[:-1], w


def radial_cells(inner, outer, count):
    r = np.geomspace(inner, outer, count)
    face = (r[1:] + r[:-1]) / 2
    link = 4 * PI * face**2 / np.diff(r)
    edge = np.r_[face, outer]
    volume = 4 * PI / 3 * np.diff(edge**3)
    diagonal = link.copy()
    diagonal[:-1] += link[1:]
    return link, volume, diagonal


def cell_decay_ratio(radius, cell_radius):
    """Slowest decay rate in a closed cell, divided by 4*pi*D*R*n."""
    link, volume, diagonal = radial_cells(radius, cell_radius, 801)
    off = -link[1:] / np.sqrt(volume[:-1] * volume[1:])
    rate = eigh_tridiagonal(diagonal / volume, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]
    return rate / (3 * radius / cell_radius**3)


def debye_radius(radius, coulomb_length):
    return coulomb_length / (-np.expm1(-coulomb_length / radius))


# Change from two positions to their separation, in three dimensions.
a_pos = sp.symbols('a0:3')
b_pos = sp.symbols('b0:3')
sep = sp.symbols('s0:3')
trial = sp.exp(-sep[0]**2 - 2 * sep[1]**2) * sp.sin(sep[2] + sep[0] * sep[1])
to_pair = {s: a - b for s, a, b in zip(sep, a_pos, b_pos)}
pair_trial = trial.subs(to_pair, simultaneous=True)
d_a, d_b = sp.Rational(1, 5), sp.Rational(4, 5)
two_body = (d_a * sum(sp.diff(pair_trial, x, 2) for x in a_pos)
            + d_b * sum(sp.diff(pair_trial, x, 2) for x in b_pos))
relative = (d_a + d_b) * sum(sp.diff(trial, x, 2) for x in sep)
point = dict(zip(a_pos + b_pos, (0.7, 0.2, -0.4, 0.1, -0.3, 0.5)))
difference = two_body - relative.subs(to_pair, simultaneous=True)
assert abs(float(difference.subs(point).evalf())) < 1e-11

# Two explicit walkers on a line, removed when they meet.
sites, start_a, start_b, walk_time = 111, 45, 55, 50.0
hop = diags([np.ones(sites - 1), -2 * np.ones(sites), np.ones(sites - 1)],
            [-1, 0, 1])
one = identity(sites)
generator = (float(d_a) * kron(hop, one) + float(d_b) * kron(one, hop)).tocsr()
index_a, index_b = np.indices((sites, sites))
alive = np.flatnonzero((index_a < index_b).ravel())
generator = generator[alive][:, alive]
initial = (alive == start_a * sites + start_b).astype(float)
pair_survival = expm_multiply(generator * walk_time, initial).sum()
pair_formula = erf((start_b - start_a)
                   / np.sqrt(4 * float(d_a + d_b) * walk_time))
assert abs(pair_survival - pair_formula) < 5e-3

# Steady rate and profile for neutral absorbing spheres.
for test_radius in (0.5, 1.0, 3.0):
    rate, r_grid, profile = steady_capture(test_radius)
    assert abs(rate / (4 * PI * test_radius) - 1) < 2e-4
    assert np.max(np.abs(profile - (1 - test_radius / r_grid))) < 2e-4
    if test_radius == 1.0:
        unit_rate = rate

# Time-dependent absorption from an initially uniform concentration.
link, volume, diagonal = radial_cells(1.0, 200.0, 801)
matrix = diags([link[1:] / volume[1:], -diagonal / volume,
                link[1:] / volume[:-1]], [-1, 0, 1], format='csc')
times = np.array([1.0, 10.0, 100.0])
solution = solve_ivp(lambda t, c: matrix @ c, (0, times[-1]),
                     np.ones(len(volume)), method='BDF', jac=matrix,
                     t_eval=times, rtol=1e-6, atol=1e-8)
assert solution.success
transient_ratio = link[0] * solution.y[0] / (4 * PI)
transient_formula = 1 + 1 / np.sqrt(PI * times)
assert np.max(np.abs(transient_ratio / transient_formula - 1)) < 2e-3

# Dilute trap cell: rate law and its first density correction.
dilute_ratio = cell_decay_ratio(1.0, 100.0)
assert abs(dilute_ratio - (1 + 9 / 5 * 0.01)) < 1e-3

# Finite surface reaction, with and without Coulomb attraction.
surface = 7.0
finite_rate = steady_capture(1.0, surface_rate=surface)[0]
finite_formula = 1 / (1 / (4 * PI) + 1 / surface)
assert abs(finite_rate / finite_formula - 1) < 2e-4
attract_rate = steady_capture(1.0, 3.0)[0]
attract_formula = 4 * PI * debye_radius(1.0, 3.0)
assert abs(attract_rate / attract_formula - 1) < 2e-4
both_rate = steady_capture(1.0, 3.0, surface_rate=surface)[0]
both_formula = 1 / (1 / attract_formula + np.exp(-3.0) / surface)
assert abs(both_rate / both_formula - 1) < 2e-4

# Rough typical parameters for iron-boron pairing in p-type silicon.
boron_density = 1e15       # cm^-3; also used as the hole density
contact_nm = 0.24
permittivity = 11.7
fe_prefactor = 1e-3       # cm^2/s
fe_barrier = 0.66         # eV
b_prefactor = 1.0         # cm^2/s
b_barrier = 3.5           # eV
fe_level = 0.38           # eV above valence-band edge
valence_density_300 = 3e19  # cm^-3
binding = 0.60            # eV
site_density = 5e22       # cm^-3
pair_sites = 4


def pairing(temperature):
    kt = const.k * temperature / const.e
    diffusivity = (fe_prefactor * np.exp(-fe_barrier / kt)
                   + b_prefactor * np.exp(-b_barrier / kt))
    length = (const.e / (4 * PI * const.epsilon_0 * permittivity * kt)
              * 1e9)
    capture = debye_radius(contact_nm, length)
    k_rate = 4 * PI * diffusivity * capture * 1e-7
    valence = valence_density_300 * (temperature / 300)**1.5
    fermi = kt * np.log(valence / boron_density)
    neutral = 1 / (1 + np.exp((fe_level - fermi) / kt))
    ratio = pair_sites * boron_density / site_density * np.exp(binding / kt)
    return dict(kt=kt, D=diffusivity, rc=length, R=capture, k=k_rate,
                tau=1 / (k_rate * boron_density), neutral=neutral,
                unpaired=1 / (1 + ratio))


cold, warm = pairing(300.0), pairing(358.15)
kt, D, rc, R = (cold[name] for name in ('kt', 'D', 'rc', 'R'))
contact_rate = 4 * PI * D * contact_nm * 1e-7
boron_ratio = (b_prefactor / fe_prefactor
               * np.exp(-(b_barrier - fe_barrier) / kt))
screening_nm = np.sqrt(const.epsilon_0 * permittivity * kt
                       / (const.e * boron_density * 1e6)) * 1e9


def inverse_integrand(s):
    if s == 0:
        return 1.0
    return np.exp(scaled_potential(1 / s, rc, screening_nm))


inverse_radius = quad(inverse_integrand, 0, 1 / contact_nm,
                      points=[1 / screening_nm, 1 / rc], limit=200)[0]
screened_R = 1 / inverse_radius
screened_rate = steady_capture(contact_nm, rc, screening_nm)[0]
assert abs(screened_rate / (4 * PI * screened_R) - 1) < 1e-3
cell_nm = (3 / (4 * PI * boron_density))**(1 / 3) * 1e7
array_ratio = cell_decay_ratio(R, cell_nm)
settling = (R * 1e-7)**2 / D
transient_excess = R * 1e-7 / np.sqrt(PI * D * cold['tau'])
# Final hop of length contact_nm: surface rate is 4*pi*D*contact_nm.
half_barrier = kt * (rc / contact_nm + np.log(contact_nm / R))
field = kt / (R * 1e-7) / 1e6
day_left = np.exp(-86400 / cold['tau'])

print(f"Test: two-walker survival, computed = {pair_survival:.4f}")
print(f"Test: two-walker survival, formula = {pair_formula:.4f}")
print(f"Test: steady k/(D R), computed = {unit_rate:.4f}")
print(f"Test: steady k/(D R), formula = {4*PI:.4f}")
for t, got, want in zip(times, transient_ratio, transient_formula):
    print(f"Test: k(t)/k at Dt/R^2={t:.0f}: {got:.4f}; formula {want:.4f}")
print(f"Test: trap-cell rate ratio at R/b=0.01 = {dilute_ratio:.4f}")
print(f"Test: k/(D R), k_a/(D R)=7, computed = {finite_rate:.4f}")
print(f"Test: k/(D R), k_a/(D R)=7, formula = {finite_formula:.4f}")
print(f"Test: k/(D R), r_c/R=3, computed = {attract_rate:.4f}")
print(f"Test: k/(D R), r_c/R=3, formula = {attract_formula:.4f}")
print(f"Test: both effects, k/(D R), computed = {both_rate:.4f}")
print(f"Test: both effects, k/(D R), formula = {both_formula:.4f}")
print(f"Input: boron density = {boron_density:.1e} cm^-3")
print(f"Input: contact distance = {contact_nm:.2f} nm")
print(f"Input: relative permittivity = {permittivity:.1f}")
print(f"Input: Fe diffusion prefactor = {fe_prefactor:.1e} cm^2/s")
print(f"Input: Fe migration barrier = {fe_barrier:.2f} eV")
print(f"Input: B diffusion prefactor = {b_prefactor:.1f} cm^2/s")
print(f"Input: B diffusion barrier = {b_barrier:.1f} eV")
print(f"Input: Fe donor level above valence edge = {fe_level:.2f} eV")
print(f"Input: valence state density, 300 K = {valence_density_300:.1e} cm^-3")
print(f"Input: pair binding energy = {binding:.2f} eV")
print(f"Input: interstitial site density = {site_density:.1e} cm^-3")
print(f"Input: pair sites per boron = {pair_sites}")
print(f"Thermal energy at 300 K = {kt:.5f} eV")
print(f"Relative diffusivity at 300 K = {D:.3e} cm^2/s")
print(f"Boron/iron diffusivity ratio = {boron_ratio:.1e}")
print(f"Coulomb length at 300 K = {rc:.3f} nm")
print(f"Effective capture radius at 300 K = {R:.3f} nm")
print(f"Rate constant, contact radius only = {contact_rate:.3e} cm^3/s")
print(f"Rate constant, Coulomb capture = {cold['k']:.3e} cm^3/s")
print(f"Coulomb/contact rate ratio = {R/contact_nm:.2f}")
print(f"Pairing time, contact only = {1/(contact_rate*boron_density):.3e} s")
print(f"Pairing time, Coulomb = {cold['tau']:.3e} s")
print(f"Pairing time, Coulomb = {cold['tau']/3600:.2f} h")
print(f"Fraction left after 24 h, no dissociation = {day_left:.4f}")
print(f"Hole screening length = {screening_nm:.1f} nm")
print(f"Capture radius, isolated screened pair = {screened_R:.3f} nm")
print(f"Trap cell radius = {cell_nm:.1f} nm")
print(f"Neutral sphere of radius R: cell rate / dilute rate = {array_ratio:.3f}")
print(f"Neutral sphere of radius R: settling time R^2/D = {settling:.1f} s")
print(f"Neutral sphere of radius R: rate excess at pairing time = {100*transient_excess:.2f} %")
print(f"Added final barrier that halves rate = {half_barrier:.3f} eV")
print(f"Field giving drift energy kT over R = {field:.4f} MV/cm")
print(f"Rate factor for 0.02 eV barrier change = {np.exp(0.02/kt):.2f}")
print(f"Neutral iron fraction at 300 K = {100*cold['neutral']:.2f} %")
print(f"Equilibrium unpaired iron, neutral Fe ignored, 300 K = {100*cold['unpaired']:.3f} %")
print(f"Pairing time at 85 C = {warm['tau']:.1f} s")
print(f"Neutral iron fraction at 85 C = {100*warm['neutral']:.1f} %")
print(f"Equilibrium unpaired iron, neutral Fe ignored, 85 C = {100*warm['unpaired']:.2f} %")
print("tests ok")
```

Running it gives:

```
Test: two-walker survival, computed = 0.6827
Test: two-walker survival, formula = 0.6827
Test: steady k/(D R), computed = 12.5665
Test: steady k/(D R), formula = 12.5664
Test: k(t)/k at Dt/R^2=1: 1.5642; formula 1.5642
Test: k(t)/k at Dt/R^2=10: 1.1784; formula 1.1784
Test: k(t)/k at Dt/R^2=100: 1.0564; formula 1.0564
Test: trap-cell rate ratio at R/b=0.01 = 1.0183
Test: k/(D R), k_a/(D R)=7, computed = 4.4957
Test: k/(D R), k_a/(D R)=7, formula = 4.4957
Test: k/(D R), r_c/R=3, computed = 39.6757
Test: k/(D R), r_c/R=3, formula = 39.6744
Test: both effects, k/(D R), computed = 30.9436
Test: both effects, k/(D R), formula = 30.9429
Input: boron density = 1.0e+15 cm^-3
Input: contact distance = 0.24 nm
Input: relative permittivity = 11.7
Input: Fe diffusion prefactor = 1.0e-03 cm^2/s
Input: Fe migration barrier = 0.66 eV
Input: B diffusion prefactor = 1.0 cm^2/s
Input: B diffusion barrier = 3.5 eV
Input: Fe donor level above valence edge = 0.38 eV
Input: valence state density, 300 K = 3.0e+19 cm^-3
Input: pair binding energy = 0.60 eV
Input: interstitial site density = 5.0e+22 cm^-3
Input: pair sites per boron = 4
Thermal energy at 300 K = 0.02585 eV
Relative diffusivity at 300 K = 8.175e-15 cm^2/s
Boron/iron diffusivity ratio = 2.0e-45
Coulomb length at 300 K = 4.761 nm
Effective capture radius at 300 K = 4.761 nm
Rate constant, contact radius only = 2.466e-21 cm^3/s
Rate constant, Coulomb capture = 4.891e-20 cm^3/s
Coulomb/contact rate ratio = 19.84
Pairing time, contact only = 4.056e+05 s
Pairing time, Coulomb = 2.045e+04 s
Pairing time, Coulomb = 5.68 h
Fraction left after 24 h, no dissociation = 0.0146
Hole screening length = 129.3 nm
Capture radius, isolated screened pair = 4.600 nm
Trap cell radius = 62.0 nm
Neutral sphere of radius R: cell rate / dilute rate = 1.155
Neutral sphere of radius R: settling time R^2/D = 27.7 s
Neutral sphere of radius R: rate excess at pairing time = 2.08 %
Added final barrier that halves rate = 0.436 eV
Field giving drift energy kT over R = 0.0543 MV/cm
Rate factor for 0.02 eV barrier change = 2.17
Neutral iron fraction at 300 K = 1.22 %
Equilibrium unpaired iron, neutral Fe ignored, 300 K = 0.104 %
Pairing time at 85 C = 386.7 s
Neutral iron fraction at 85 C = 15.0 %
Equilibrium unpaired iron, neutral Fe ignored, 85 C = 4.31 %
tests ok
```
